# Two-Electron Contact Terms of the Breit-Pauli Hamiltonian: a program that tests the result

```python
"""
Result under test (atomic units, alpha = fine-structure constant):
between antisymmetric states the two-electron contact terms
    Darwin      -pi alpha^2 delta(r12)
    spin-spin   -(8 pi/3) alpha^2 s1.s2 delta(r12)
add up to +pi alpha^2 delta(r12); this is a shift for singlets and zero for
triplets, because a triplet spatial function vanishes at r12 = 0.
Symbols: s1, s2 electron spins; q momentum transfer; psi(r1,r2) spatial function;
contact density = integral of |psi(r,r)|^2 = <delta(r12)>.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh
from pyscf import gto, scf, fci, ao2mo, dft

alpha = constants.fine_structure
to_cm = constants.physical_constants["hartree-inverse meter relationship"][0] / 100
pi = np.pi

# ---- spin matrices of two electrons -------------------------------------
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
one2 = np.eye(2)
s1_dot_s2 = sum(np.kron(m, m) for m in pauli) / 4
singlet = np.array([0, 1, -1, 0]) / np.sqrt(2)
triplets = [np.array([1, 0, 0, 0]), np.array([0, 1, 1, 0]) / np.sqrt(2),
            np.array([0, 0, 0, 1])]

# ---- contact coefficients from free Dirac spinors ------------------------
light = 1 / alpha
dirac_alpha = [np.kron(np.array([[0, 1], [1, 0]]), m) for m in pauli]


def spinors(p):
    """4x2 matrix of positive-energy spinors with u^dagger u = 1."""
    energy = np.sqrt(light**2 * (p @ p) + light**4)
    lower = light * np.einsum("i,iab->ab", p, pauli) / (energy + light**2)
    return np.sqrt((energy + light**2) / (2 * energy)) * np.vstack([one2, lower])


def exchange_correction(q):
    """(one-photon exchange minus Coulomb)/alpha^2, zero mean momentum."""
    plus, minus = spinors(q / 2), spinors(-q / 2)
    q2 = q @ q
    transverse = np.eye(3) - np.outer(q, q) / q2
    total = np.kron(plus.conj().T @ minus, minus.conj().T @ plus)
    current1 = [plus.conj().T @ a @ minus for a in dirac_alpha]
    current2 = [minus.conj().T @ a @ plus for a in dirac_alpha]
    for i in range(3):
        for j in range(3):
            total = total - transverse[i, j] * np.kron(current1[i], current2[j])
    return 4 * pi / q2 * (total - np.eye(4)) / alpha**2


# averaging over three orthogonal axes is exact for terms quadratic in q/|q|
isotropic = sum(exchange_correction(axis) for axis in np.eye(3)) / 3
breit_pauli = -pi * np.eye(4) - 8 * pi / 3 * s1_dot_s2
# tolerance: the spinors contain higher orders of relative size alpha^2 q^2
assert np.allclose(isotropic, breit_pauli, atol=1e-3)
coef_singlet = (singlet @ isotropic @ singlet).real
coef_triplet = [(t @ isotropic @ t).real for t in triplets]
assert abs(coef_singlet - pi) < 1e-3
assert np.allclose(coef_triplet, -5 * pi / 3, atol=1e-3)
# in the singlet the tensor part drops out for any single direction of q
tilted = exchange_correction(np.array([0.3, -0.5, 0.7]))
assert abs(singlet @ tilted @ singlet - pi) < 1e-3

# ---- antisymmetry forces a singlet pair at contact: three electrons -------
rng = np.random.default_rng(5)
# orbital_values[orbital, point, spin]: general orbitals with mixed spin
orbital_values = rng.normal(size=(3, 3, 2)) + 1j * rng.normal(size=(3, 3, 2))


def determinant_spin_vector(points):
    """Spin components of a three-electron determinant at given points."""
    psi = np.zeros((2, 2, 2), complex)
    for spins in itertools.product(range(2), repeat=3):
        matrix = [[orbital_values[k, points[e], spins[e]] for e in range(3)]
                  for k in range(3)]
        psi[spins] = np.linalg.det(np.array(matrix))
    psi = psi.reshape(4, 2)
    return psi / np.linalg.norm(psi)


touching = determinant_spin_vector([0, 0, 1])
apart = determinant_spin_vector([0, 2, 1])
deviation_touching = np.linalg.norm(s1_dot_s2 @ touching + 0.75 * touching)
deviation_apart = np.linalg.norm(s1_dot_s2 @ apart + 0.75 * apart)
assert deviation_touching < 1e-10
assert deviation_apart > 1e-2

# ---- helium with one exponential orbital ---------------------------------
# repulsion at unit exponent: density of one electron in the other's potential
repulsion = quad(lambda r: 4 * r**2 * np.exp(-2 * r)
                 * (1 / r - (1 + 1 / r) * np.exp(-2 * r)), 0, 50)[0]
assert abs(repulsion - 5 / 8) < 1e-8
zeta = 2 - repulsion / 2
delta_model = quad(lambda r: 4 * pi * r**2
                   * (zeta**3 / pi * np.exp(-2 * zeta * r))**2, 0, 30)[0]
assert abs(delta_model - zeta**3 / (8 * pi)) < 1e-8


def contact_energies(density):
    """Darwin and spin-spin parts; the spin vector at contact is the singlet."""
    darwin = -pi * alpha**2 * density
    spin_spin = (-8 * pi / 3 * alpha**2 * density
                 * (singlet @ s1_dot_s2 @ singlet).real)
    return darwin, spin_spin


darwin_model, spin_model = contact_energies(delta_model)
total_model = darwin_model + spin_model
assert abs(total_model / (alpha**2 * zeta**3 / 8) - 1) < 1e-7


# ---- helium: Hartree-Fock and full configuration interaction -------------
def helium(basis):
    mol = gto.M(atom="He 0 0 0", basis=basis, verbose=0)
    mean_field = scf.RHF(mol)
    mean_field.conv_tol = 1e-11
    mean_field.kernel()
    overlap = mol.intor("int1e_ovlp")
    values, vectors = np.linalg.eigh(overlap)
    ortho = vectors / np.sqrt(values)
    n = ortho.shape[1]
    core = ortho.T @ mean_field.get_hcore() @ ortho
    eri = ao2mo.restore(1, ao2mo.kernel(mol, ortho), n)
    # H acts on all psi(r1,r2), with no exchange symmetry imposed
    ham = eri.transpose(0, 2, 1, 3).reshape(n * n, n * n).copy()
    ham += np.kron(core, np.eye(n)) + np.kron(np.eye(n), core)
    energies, states = eigh(ham, subset_by_index=[0, 3])
    grid = dft.gen_grid.Grids(mol)
    grid.level = 4
    grid.build()
    ao = mol.eval_gto("GTOval_sph", grid.coords)
    assert np.allclose(ao.T @ (grid.weights[:, None] * ao), overlap, atol=1e-5)
    orbitals = ao @ ortho
    parity, density = [], []
    for k in range(3):
        coeff = states[:, k].reshape(n, n)
        parity.append(np.sum(coeff * coeff.T))
        psi_contact = np.einsum("gi,gi->g", orbitals @ coeff, orbitals)
        density.append(grid.weights @ psi_contact**2)
    orbital_1s = ao @ mean_field.mo_coeff[:, 0]
    density_hf = grid.weights @ orbital_1s**4
    return mean_field, energies, parity, density, density_hf, n


results = {}
for basis in ("aug-cc-pvtz", "aug-cc-pvqz"):
    results[basis] = helium(basis)
    mf, energies, parity, density, density_hf, n_basis = results[basis]
    # ground singlet, then triplet, then singlet, each without degeneracy
    assert np.allclose(parity, [1, -1, 1], atol=1e-6)
    assert np.min(np.diff(energies)) > 1e-3
    assert density[1] < 1e-12 and density[2] > 1e-4
    assert density[0] < 0.9 * density_hf
reference = fci.FCI(results["aug-cc-pvtz"][0]).kernel()[0]
assert abs(reference - results["aug-cc-pvtz"][1][0]) < 1e-7
assert results["aug-cc-pvqz"][3][0] < results["aug-cc-pvtz"][3][0]

# ---- printed numbers ------------------------------------------------------
print(f"alpha = {alpha:.9f}")
print(f"alpha^2 = {alpha**2:.6e}")
print(f"1 hartree = {to_cm:.3f} cm^-1")
print(f"Dirac spinors, singlet coefficient / pi = {coef_singlet/pi:.5f}")
print(f"Dirac spinors, triplet coefficient / pi = {coef_triplet[0]/pi:.5f}")
print(f"3 electrons, |(s1.s2+3/4)Psi|, touching = {deviation_touching:.1e}")
print(f"3 electrons, |(s1.s2+3/4)Psi|, apart = {deviation_apart:.3f}")
print("He, one exponential orbital:")
print(f"  repulsion J at unit exponent = {repulsion:.6f} hartree")
print(f"  zeta = {zeta:.6f} bohr^-1")
print(f"  contact density = {delta_model:.6f} bohr^-3")
print(f"  Darwin = {darwin_model*1e6:.3f} microhartree")
print(f"  spin-spin contact = {spin_model*1e6:.3f} microhartree")
print(f"  sum = {total_model*1e6:.3f} microhartree")
print(f"  sum = {total_model*to_cm:.3f} cm^-1")
for basis, data in results.items():
    mf, energies, parity, density, density_hf, n_basis = data
    print(f"He, {basis}, {n_basis} basis functions:")
    print(f"  HF energy = {mf.e_tot:.6f} hartree")
    print(f"  HF contact density = {density_hf:.5f} bohr^-3")
    print(f"  HF contact sum = {sum(contact_energies(density_hf))*1e6:.2f} microhartree")
    for k, name in enumerate(("ground singlet", "lowest triplet", "next singlet")):
        print(f"  FCI {name}: energy = {energies[k]:.6f} hartree")
        if k == 1:
            print(f"    contact density = {density[k]:.0e} bohr^-3 (rounding)")
        else:
            shift = sum(contact_energies(density[k]))
            print(f"    contact density = {density[k]:.5f} bohr^-3")
            print(f"    contact sum = {shift*1e6:.3f} microhartree")
            print(f"    contact sum = {shift*to_cm:.4f} cm^-1")
    print(f"  FCI/HF contact density, ground = {density[0]/density_hf:.3f}")
print("verified")
```

Printed output:

```
alpha = 0.007297353
alpha^2 = 5.325135e-05
1 hartree = 219474.631 cm^-1
Dirac spinors, singlet coefficient / pi = 0.99999
Dirac spinors, triplet coefficient / pi = -1.66664
3 electrons, |(s1.s2+3/4)Psi|, touching = 5.1e-16
3 electrons, |(s1.s2+3/4)Psi|, apart = 0.792
He, one exponential orbital:
  repulsion J at unit exponent = 0.625000 hartree
  zeta = 1.687500 bohr^-1
  contact density = 0.191202 bohr^-3
  Darwin = -31.987 microhartree
  spin-spin contact = 63.974 microhartree
  sum = 31.987 microhartree
  sum = 7.020 cm^-1
He, aug-cc-pvtz, 23 basis functions:
  HF energy = -2.861183 hartree
  HF contact density = 0.19046 bohr^-3
  HF contact sum = 31.86 microhartree
  FCI ground singlet: energy = -2.900598 hartree
    contact density = 0.13177 bohr^-3
    contact sum = 22.044 microhartree
    contact sum = 4.8382 cm^-1
  FCI lowest triplet: energy = -2.169894 hartree
    contact density = 5e-32 bohr^-3 (rounding)
  FCI next singlet: energy = -2.131224 hartree
    contact density = 0.01662 bohr^-3
    contact sum = 2.780 microhartree
    contact sum = 0.6102 cm^-1
  FCI/HF contact density, ground = 0.692
He, aug-cc-pvqz, 46 basis functions:
  HF energy = -2.861522 hartree
  HF contact density = 0.19056 bohr^-3
  HF contact sum = 31.88 microhartree
  FCI ground singlet: energy = -2.902534 hartree
    contact density = 0.12454 bohr^-3
    contact sum = 20.835 microhartree
    contact sum = 4.5729 cm^-1
  FCI lowest triplet: energy = -2.172216 hartree
    contact density = 4e-31 bohr^-3 (rounding)
  FCI next singlet: energy = -2.135718 hartree
    contact density = 0.01439 bohr^-3
    contact sum = 2.407 microhartree
    contact sum = 0.5282 cm^-1
  FCI/HF contact density, ground = 0.654
verified
```
